\section*{The extrapolar correction for omitted empty bands, derived in two ways, part 2}

A plane-wave calculation computes only $N_b$ bands per $k$-point of an insulator. The task is to correct the independent-particle polarizability $\chi$ for the omitted empty bands. Hartree atomic units are used. The system is spin-unpolarized, with $H=p^2/2+V(r)$, $V$ real and local, $N_v$ occupied bands $v$, cell volume $\Omega$, density $n=2N_v/\Omega$, and $N_k$ $k$-points; states are normalized on $N_k\Omega$. With $Q=q+G$ and $Q'=q+G'$, $\chi$ is defined by $\delta n(Q)=\sum_{Q'}\chi_{QQ'}\delta V(Q')$, where $\delta V$ is the total one-particle potential.

Let $M_{jv}(Q)=\langle j,k{+}q|e^{iQ\cdot r}|v,k\rangle$, $\Delta=\epsilon_j-\epsilon_v$ and $g=2\Delta/(\Delta^2+\omega^2)$. The first-order equation $(H-\epsilon_v-i\omega)|\delta v\rangle=-\delta V|v\rangle$ gives
\begin{equation}
\chi_{QQ'}(i\omega)=-\frac{2}{N_k\Omega}\sum_{kv}\sum_{j>N_v}g(\Delta,\omega)\,M^*_{jv}(Q)M_{jv}(Q'). \label{chi}
\end{equation}
Let $P$ project on the computed bands, $\Pi=1-P$, and let $\chi^{N_b}$ be the part with $j\le N_b$. The first derivation sets every omitted energy to $\bar\epsilon$ and uses closure; the second takes the response of $\bar H=PHP+\bar\epsilon\,\Pi$, $\bar\epsilon>\max\epsilon_v$. Both give
\begin{align}
R^0_{v,QQ'}&=\langle v|e^{i(Q'-Q)\cdot r}|v\rangle-\sum_{j=1}^{N_b}M^*_{jv}(Q)M_{jv}(Q'), \label{R0}\\
\bar\chi_{QQ'}&=\chi^{N_b}_{QQ'}-\frac{2}{N_k\Omega}\sum_{kv}g(\bar\epsilon-\epsilon_v,\omega)\,R^0_{v,QQ'}. \label{result}
\end{align}
If $\omega\le\epsilon_{\min}-\max\epsilon_v$, with $\epsilon_{\min}$ the lowest omitted energy,
\begin{equation}
-\chi^{N_b}\le-\chi\le-\bar\chi(\bar\epsilon=\epsilon_{\min}). \label{bounds}
\end{equation}
With $P_S$ the projector on the plane-wave sphere, the leak is $L=\langle v|e^{-iQ\cdot r}(1-P_S)e^{iQ'\cdot r}|v\rangle$. The first moment $R^1=\langle v|e^{-iQ\cdot r}\Pi(H-\epsilon_v)e^{iQ'\cdot r}|v\rangle$ obeys the identity
\begin{equation}
R^1_{v,QQ'}=\langle v|e^{i(Q'-Q)\cdot r}\big(\tfrac12Q'^2+Q'\cdot p\big)|v\rangle-\sum_{j=1}^{N_b}\Delta\,M^*_{jv}(Q)M_{jv}(Q'). \label{R1}
\end{equation}
With $Y=\Pi(H-\bar\epsilon)\Pi=H-\bar H$ and $x=\bar\epsilon-\epsilon_v\mp i\omega$, on the range of $\Pi$,
\begin{equation}
\frac{1}{x+Y}=\frac1x-\frac{Y}{x^2}+\frac{Y^2}{x^2(x+Y)}, \label{res}
\end{equation}
and for a static diagonal element with $\bar\Delta=R^1/R^0$,
\begin{equation}
\sum_{j>N_b}\frac{|M|^2}{\Delta}=\frac{R^0}{\bar\Delta}+\sum_{j>N_b}|M|^2\frac{(\Delta-\bar\Delta)^2}{\Delta\,\bar\Delta^2}. \label{var}
\end{equation}
The f-sum rule, $-\omega^2\chi_{QQ}\to nQ^2$ as $\omega\to\infty$, is restored at one $Q$ by
\begin{equation}
\bar\epsilon_f(Q)=\frac{\sum_{kv}(R^1_{v,QQ}+\epsilon_vR^0_{v,QQ})}{\sum_{kv}R^0_{v,QQ}}. \label{ef}
\end{equation}

\section{The long-wavelength head}

For $G=G'=0$, $M=\langle u_{j,k+q}|u_{vk}\rangle$ in terms of the periodic parts, which are eigenstates of $(p+k+q)^2/2+V$. The perturbation linear in $q$ is $q\cdot p$ between Bloch states at $k$. First-order theory gives $|u_{j,k+q}\rangle=|u_j\rangle+\sum_m|u_m\rangle\langle m|q\cdot p|j\rangle/(\epsilon_j-\epsilon_m)$, and the overlap with $u_v$ selects $m=v$:
\begin{equation}
R^0=q^2\sum_{j>N_b}\frac{|\langle j|\hat q\cdot p|v\rangle|^2}{\Delta^2}+O(q^3).
\end{equation}
The expansion requires the matrix elements of $q\cdot p$ between computed and omitted bands to be small against their energy separation. It also requires that no computed band changes order with an omitted one between $k$ and $k+q$, since the sum over $j>N_b$ would then refer to different states. If bands $N_b$ and $N_b+1$ lie close together at $k$, the $q^2$ form may be reached only at very small $q$; the numerical test below uses $q=2\times10^{-4}$ bohr$^{-1}$. At finite $q$, (\ref{R0}) remains valid as a difference of 1 and a number within $O(q^2)$ of 1. At $q=0$ it gives zero, while $4\pi/q^2$ requires the coefficient of $q^2$. The density term is the constant 1 and does not hold that coefficient, which needs the first $k$-derivative of the occupied periodic part: since $\langle u_j|\hat q\cdot\nabla_ku_v\rangle=-\langle j|\hat q\cdot p|v\rangle/\Delta$, the coefficient equals $\langle\hat q\cdot\nabla_ku_v|(1-P)|\hat q\cdot\nabla_ku_v\rangle$.

\section{The self-energy}

Let $v_Q=4\pi/Q^2$, $\varepsilon=1-v^{1/2}\chi v^{1/2}$ and $W_c=v^{1/2}(\varepsilon^{-1}-1)v^{1/2}$. For a finite set of transitions $t$, (\ref{chi}) reads $v^{1/2}\chi v^{1/2}=-A^\dagger D^{-1}A$ with $A_{tQ}=(4\Delta_t/N_k\Omega)^{1/2}M_t(Q)v_Q^{1/2}$ and $D=\Delta^2+\omega^2$ diagonal. Multiplying out verifies $(1+A^\dagger D^{-1}A)^{-1}-1=-A^\dagger(D+AA^\dagger)^{-1}A$. With eigenvalues $\Omega_s^2$ and eigenvectors $z_s$ of $\Delta^2+AA^\dagger$, and $b_s=v^{1/2}A^\dagger z_s/\sqrt{2\Omega_s}$,
\begin{equation}
W_c(i\omega)=-\sum_s\frac{2\Omega_s\,b_sb_s^\dagger}{\Omega_s^2+\omega^2}.
\end{equation}
The time-ordered form on the real axis is $\sum_sb_sb_s^\dagger[(\omega-\Omega_s+i\eta)^{-1}-(\omega+\Omega_s-i\eta)^{-1}]$. In the $GW$ self-energy $\Sigma_c(E)=(i/2\pi)\int G(E+\omega)W_c(\omega)\,d\omega$ an empty state contributes $(E+\omega-\epsilon_j+i\eta)^{-1}$ to $G$, with its pole below the axis. Closing above picks $\omega=-\Omega_s$ with residue $-b_sb_s^\dagger$, and $(i/2\pi)(2\pi i)(-1)=+1$. With $a=\epsilon_j-E>0$,
\begin{equation}
F(a)=-\sum_s\frac{b_sb_s^\dagger}{\Omega_s+a}=\frac1\pi\int_0^\infty W_c(i\omega)\frac{a\,d\omega}{a^2+\omega^2}.
\end{equation}
The second form follows from partial fractions, $\int_0^\infty d\omega/[(\omega^2+\Omega_s^2)(\omega^2+a^2)]=(a^2-\Omega_s^2)^{-1}(\pi/2\Omega_s-\pi/2a)=\pi/[2\Omega_sa(\Omega_s+a)]$.

The kernel is $F(r,r')=(N_k\Omega)^{-1}\sum_q\sum e^{iQ\cdot r}F_{QQ'}e^{-iQ'\cdot r'}$, so state $j$ adds $\langle n|e^{iQ\cdot r}|j\rangle F_{QQ'}\langle j|e^{-iQ'\cdot r}|n\rangle=M^*_{jn}(-Q)F_{QQ'}M_{jn}(-Q')$. Either derivation applies, since $G$ is the resolvent of $H$, and at fixed $W$
\begin{equation}
\Delta\Sigma_n(E)=\frac{1}{N_k\Omega}\sum_q\sum_{QQ'}F_{QQ'}(\bar\epsilon-E)\,R^0_{n,-Q,-Q'} .
\end{equation}
As $F$ is negative semidefinite and shrinks with $a$, the correction is negative, and $\bar\epsilon=\epsilon_{\min}>E$ bounds the omitted part in magnitude. At $a\to0^+$, $F=W_c(0)/2$, and the density term becomes $\tfrac12\langle n|W_c(r,r;0)|n\rangle$, the static Coulomb hole.

\section{Worked example}

The model is a simple cubic crystal, $a=6$ bohr, $\Omega=216$ bohr$^3$, with Gaussian wells $-V_0e^{-r^2/2\sigma^2}$, $\sigma=1$ bohr, $V_0=3.0$ Ha at the origin and $2.5$ Ha at $(0.45,0.40,0.30)a$. It has no inversion centre. Four electrons fill two bands, $n=4/216=0.018519$ bohr$^{-3}$. A shifted mesh of 8 points, a cutoff of 12.5 Ha (456 plane waves), $q=(\pi/a,0,0)$ and 20 vectors $Q$ in shells of 0.5236, 1.1708 and 1.5708 bohr$^{-1}$ are used. The valence energies run from $-0.918$ to $-0.648$ Ha and the gap on the mesh is 0.577 Ha. The reference is the sum over all 456 bands; it is limited by cutoff, mesh and the 20 vectors, covers one $q$, and has no self-consistency. The reference values defined below move by at most one unit in the last digit when the cutoff is raised to 16 Ha, but they are far from converged in the set of $Q$: at 16 Ha with 60 and 94 vectors ($|Q|\le2.40$ and $2.82$ bohr$^{-1}$) $E_c$ goes from $-0.0466$ to $-0.0956$ and $-0.1157$ Ha, $\Sigma_c$ from $-0.0030$ to $-0.0059$ and $-0.0069$ Ha, and $\varepsilon^{-1}$ from 0.788 to 0.804 and 0.806. The tabulated values, for 12.5 Ha and 20 vectors, are in the numerical output below.

The static density change under a small real potential was found by diagonalization in a doubled cell at 4 Ha cutoff. It matches (\ref{chi}) to $1.7\times10^{-6}$ for $H$ and (\ref{result}) to $1.3\times10^{-6}$ for $\bar H$ ($N_b=6$, $\bar\epsilon=1.5$ Ha, plane waves outside the sphere placed at $\bar\epsilon$), relative to the largest component. The largest leak falls from $0.10$ at 4 Ha to $1.4\times10^{-4}$ at 12.5 Ha, and the defect of the first-moment identity from $0.19$ to $9.5\times10^{-4}$ Ha. The all-band f-sum fractions are 1.00015, 1.00014 and 1.00009, slightly above 1. With $\phi=e^{iQ\cdot r}v$ the band sum is $\langle\phi|P_S(H-\epsilon_v)P_S|\phi\rangle$, while the identity gives $\langle\phi|H-\epsilon_v|\phi\rangle$. The band sum lacks $\langle\phi|(1-P_S)(H-\epsilon_v)(1-P_S)|\phi\rangle$, which is positive, and also the cross term $2\,{\rm Re}\langle\phi|P_SV(1-P_S)|\phi\rangle$, which can have either sign, so the defect has no fixed sign. The head test (band 2 at one $k$, $N_b=6$, 4 Ha cutoff) gives $R^0/q^2=0.16642$ against $0.16641$ bohr$^2$ after averaging over $+q$ and $-q$, which removes the cubic term. The one-sided values are 0.1680 and 0.1648, 1\% off even at $q=2\times10^{-4}$ bohr$^{-1}$; bands 6 and 7 lie only 0.0095 Ha apart there.

For $N_b=20$ the computed bands hold 0.929, 0.697 and 0.468 of the f-sum in the three shells, and $\bar\epsilon_f=1.529$, 1.696 and 1.922 Ha. One value is chosen by weighting numerator and denominator of (\ref{ef}) with $v_Q$ and summing over $Q$, which gives 1.838 Ha. This mean does not converge as the set of $Q$ grows, because $\bar\epsilon_f\sim Q^2/2$ cancels the decay of $v_Q$: with 60 and 94 vectors it is 2.38 and 2.79 Ha. It belongs to the chosen set and is not a general prescription. The bounds (\ref{bounds}), assured up to $\omega=1.088+0.648=1.736$ Ha, hold at $\omega=0$ and at 0.9 of that limit; at 20 Ha, $\chi-\bar\chi(\epsilon_{\min})$ has a negative eigenvalue, $-2.1\times10^{-5}$ Ha$^{-1}$bohr$^{-3}$. The upper bound has in fact already failed at 2.5 Ha, not far above the assured limit.

At the shortest $Q$ the static $\chi$ is $-6.619$ (all bands), $-6.549$ (truncated) and $-6.609$ (extrapolar), in $10^{-3}$ Ha$^{-1}$bohr$^{-3}$. The correction recovers $0.060/0.0707\approx0.85$ of the omitted part, and two factors account for this. In (\ref{var}) the remainder $7.071\times10^{-5}$ has mean term $6.876\times10^{-5}$, a fraction 0.972; adding the spread term $0.215\times10^{-5}$ overshoots by 0.3\% of the remainder, because $R^0$ and $R^1$ carry the basis defects. With moments taken from the band sums the identity closes exactly and the fraction is 0.970, which is also the value at 16 Ha cutoff, where the overshoot is 0.03\%. Second, the common $\bar\epsilon$ lies above $\bar\epsilon_f$ for this shell. With a mid-valence $\epsilon_v\approx-0.783$ Ha as a rough stand-in, the static $g$ is reduced by $(1.529+0.783)/(1.838+0.783)=0.882$, and the estimate $0.972\times0.882\approx0.86$ is close to the ratio found. Leaving the occupied bands out of the subtraction in (\ref{R0}) gives $-18.649$, which is 2.8 times the reference.

Three quantities measure convergence: the static $\varepsilon^{-1}$ at the shortest $Q$ (reference 0.78752); the term of this $q$ in the RPA correlation energy per cell, $E_c=(2\pi)^{-1}\int_0^\infty{\rm Tr}[\ln\varepsilon+1-\varepsilon]\,d\omega$ with unit weight (reference $-0.046606$ Ha $=-1.268$ eV); and the empty-state term of this $q$ in $\Sigma_c$ for band 2 at $E=-0.6487$ Ha with $W$ fixed from all bands (reference $-0.003036$ Ha $=-0.083$ eV). The table gives the extrapolar error divided by the truncation error, both measured from the reference.
\begin{center}
\begin{tabular}{cccccc}
$N_b$&$\epsilon_{\min}$ (Ha)&$\bar\epsilon$ (Ha)&$\varepsilon^{-1}$&$E_c$&$\Sigma_c$\\
2&$-0.071$&0.632&0.319&0.186&0.111\\
10&0.531&1.305&0.238&0.078&0.078\\
20&1.088&1.838&0.133&0.044&0.051\\
40&2.074&2.734&0.044&0.020&0.021
\end{tabular}
\end{center}
For $E_c$ at $N_b=20$ the entry is $(46.606-46.300)/(46.606-39.691)=0.044$. The ratios belong to the 20-vector set. With 94 vectors and $\bar\epsilon$ chosen in the same way, the $N_b=20$ row becomes 0.28, 0.15 and 0.13. Raising the cutoff to 16 Ha at 20 vectors changes the $N_b=40$ entries by up to 0.005. With occupied bands alone, $E_c=-0.037917$ Ha, 81\% of the reference, where truncation gives zero. Ten corrected bands ($-0.045308$ Ha) come closer than forty uncorrected ones ($-0.045001$ Ha). The gain in $\varepsilon^{-1}$ is smaller: ten corrected bands (0.78979) do not reach twenty uncorrected ones (0.78929). In all twelve cases the correction falls short of the omitted part, the direction of (\ref{var}); for a common $\bar\epsilon$ this is observed in this model and not proved.

\section{What each derivation assumes}

Both rest on the first-order equation, a gap with integer occupations, and time reversal; without the last, the resonant and antiresonant terms each take their own closure.

The first derivation assumes a complete set of eigenstates and changes their energies in the denominators. It does not require the replacement to come from any Hamiltonian, so $\bar\epsilon$ may depend on $k$ and $v$, or on $Q$ for diagonal elements. It gives the bounds (\ref{bounds}) term by term and exposes the leak.

The second needs the projector $P$ and an $\bar\epsilon$ above the valence bands that depends neither on the occupied state $v$ nor on $Q$, because it belongs to one fixed operator $\bar H$. A single number is used here; a value for each Bloch vector of the omitted states, equal at $k$ and $-k$, would also be allowed, and (\ref{result}) would then contain the value at $k+q$. In return $\bar\chi$ is the response of a Hermitian operator and can be checked against the definition of $\chi$, and the error appears as the operator $Y$, whose first moment is computable; identity (\ref{res}) itself holds for any $x$, which is what permits the state-dependent choice in (\ref{var}). Locality of $V$ is used in neither route to (\ref{result}); it enters through (\ref{R1}), and so through the choice of $\bar\epsilon$.

\section*{Computed values}
\begin{verbatim}
a = 6.0 bohr, Omega = 216.0 bohr^3, sigma = 1.0 bohr, n = 0.018519 bohr^-3
wells 3.0 Ha at 0, 2.5 Ha at (0.45,0.40,0.30)a; Nv = 2, Nk = 8, Ecut = 12.5 Ha
plane waves per k = 456, Q vectors = 20
|Q| shells (1/bohr): 0.5236 1.1708 1.5708
valence range -0.9178 to -0.6480 Ha, gap on mesh 0.5769 Ha
finite difference vs formula, H, Ecut 4 Ha: rel err 1.7e-06
finite difference vs formula, Hbar(Nb=6,ebar=1.5 Ha), Ecut 4 Ha: rel err 1.3e-06
max leak: 1.01e-01 (Ecut 4 Ha), 1.38e-04 (Ecut 12.5 Ha)
max first-moment defect: 1.85e-01 Ha (4 Ha), 9.47e-04 Ha (12.5 Ha)
static chi, shortest Q, Nb=20 (1/(Ha bohr^3)): all bands -0.006619
  truncated -0.006549, extrapolar -0.006609, occupied j omitted -0.018649
Nb=20: e_min = 1.0880 Ha, upper bound assured to w = 1.7359 Ha
  lowest eigenvalue of chi-chibar(e_min) at w=20 Ha: -2.09e-05 1/(Ha bohr^3)
static remainder, shortest Q: 7.0711e-05 = mean 6.8755e-05 + spread 2.1513e-06 1/(Ha bohr^3)
f-sum fraction kept by Nb=20, shell means: 0.9287 0.6969 0.4680
f-sum fraction, all bands, shell means: 1.00015 1.00014 1.00009
ebar_f(Q), Nb=20, shell means (Ha): 1.5294 1.6955 1.9222
head, Nb=6, Ecut 4 Ha: R0/q^2 = 0.16642, k.p sum = 0.16641 bohr^2
state n: band 2, k=(1,1,1)pi/(2a), E = -0.6487 Ha
all bands: epsinv = 0.78752
all bands: Ec(q term, weight 1, per cell) = -0.046606 Ha = -1.2682 eV
all bands: Sigma empty(q term) = -0.003036 Ha = -0.0826 eV
Nb=2: e_min = -0.0710 Ha, ebar = 0.6315 Ha
  epsinv trunc 1.00000, extrapolar 0.85522
  Ec trunc 0.000000, extrapolar -0.037917 Ha
  Sigma trunc 0.000000, extrapolar -0.002701 Ha
  error ratio extrapolar/trunc: 0.319 0.186 0.111
Nb=10: e_min = 0.5314 Ha, ebar = 1.3052 Ha
  epsinv trunc 0.79707, extrapolar 0.78979
  Ec trunc -0.030019, extrapolar -0.045308 Ha
  Sigma trunc -0.002252, extrapolar -0.002975 Ha
  error ratio extrapolar/trunc: 0.238 0.078 0.078
Nb=20: e_min = 1.0880 Ha, ebar = 1.8380 Ha
  epsinv trunc 0.78929, extrapolar 0.78776
  Ec trunc -0.039691, extrapolar -0.046300 Ha
  Sigma trunc -0.002748, extrapolar -0.003022 Ha
  error ratio extrapolar/trunc: 0.133 0.044 0.051
Nb=40: e_min = 2.0738 Ha, ebar = 2.7341 Ha
  epsinv trunc 0.78770, extrapolar 0.78753
  Ec trunc -0.045001, extrapolar -0.046575 Ha
  Sigma trunc -0.002980, extrapolar -0.003035 Ha
  error ratio extrapolar/trunc: 0.044 0.020 0.021
\end{verbatim}
